# A symmetric finite-element scheme for dopant diffusion across segregating interfaces: a program that tests the result

```python
"""Dopant diffusion across a static segregating interface.

Result under test: with u = C/s (C concentration, s local equilibrium
solubility) the unknown is continuous at the interface, and linear finite
elements give M du/dt + K u = 0 with
    M_ij = integral s phi_i phi_j       (symmetric, positive definite)
    K_ij = integral D s phi_i' phi_j'   (symmetric, positive semidefinite).
D is the diffusivity and phi_i are hat functions. The segregation coefficient
is m = C_si/C_ox = s_si/s_ox. Lengths are in nm, times in s, C in cm^-3.
The scale of s is fixed by s_si = 1, so u is a silicon-equivalent C.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.linalg import block_diag, eig, eigh, solve_banded, solveh_banded
from scipy.optimize import brentq
from scipy.special import erfc

# ---------- flux law from the chemical potential ----------
pos, kT_sym, D_sym = sp.symbols("x kT D", positive=True)
C_fun, s_fun = sp.Function("C")(pos), sp.Function("s")(pos)
potential = kT_sym * sp.log(C_fun / s_fun)
flux_mu = -D_sym * C_fun / kT_sym * sp.diff(potential, pos)
flux_u = -D_sym * s_fun * sp.diff(C_fun / s_fun, pos)
assert sp.simplify(flux_mu - flux_u) == 0


# ---------- assembly used by the algorithm ----------
def tridiagonals(capacity, conductance, lumped):
    """capacity = s*h and conductance = D*s/h, one value per element."""
    if lumped:
        own, off = capacity / 2, 0 * capacity
    else:
        own, off = capacity / 3, capacity / 6
    mass = np.zeros(len(capacity) + 1)
    stiff = np.zeros(len(capacity) + 1)
    for diagonal, part in ((mass, own), (stiff, conductance)):
        diagonal[:-1] += part
        diagonal[1:] += part
    return mass, off, stiff, -conductance


def dense(diagonal, off):
    return np.diag(diagonal) + np.diag(off, 1) + np.diag(off, -1)


def dense_pair(h, s, D, lumped=False):
    md, mo, kd, ko = tridiagonals(s * h, s * D / h, lumped)
    return dense(md, mo), dense(kd, ko)


# ---------- small dimensionless two-layer problem ----------
m = 0.3
s_ox, s_si = 1 / m, 1.0
len1, len2, dif1, dif2 = 1.0, 2.0, 1.0, 0.5


def small_mesh(n):
    h = np.r_[np.full(n, len1 / n), np.full(2 * n, len2 / (2 * n))]
    s = np.r_[np.full(n, s_ox), np.full(2 * n, s_si)]
    D = np.r_[np.full(n, dif1), np.full(2 * n, dif2)]
    return h, s, D


def quadrature_pair(h, s, D):
    """Both matrices from their defining integrals over hat functions."""
    nodes = np.r_[0, np.cumsum(h)]
    hats = np.eye(len(nodes))
    M, K = np.zeros_like(hats), np.zeros_like(hats)
    for e in range(len(h)):
        for g in (-1 / np.sqrt(3), 1 / np.sqrt(3)):
            p = nodes[e] + h[e] * (1 + g) / 2
            d = 0.05 * h[e]
            val = np.array([np.interp(p, nodes, f) for f in hats])
            up = np.array([np.interp(p + d, nodes, f) for f in hats])
            dn = np.array([np.interp(p - d, nodes, f) for f in hats])
            slope = (up - dn) / (2 * d)
            M += h[e] / 2 * s[e] * np.outer(val, val)
            K += h[e] / 2 * s[e] * D[e] * np.outer(slope, slope)
    return M, K


def exact_rate(w1, w2):
    """Slowest decay rate of the closed two-layer problem, weights w1, w2."""
    def f(q):
        a, b = q * len1 / np.sqrt(dif1), q * len2 / np.sqrt(dif2)
        return (w1 * np.sqrt(dif1) * np.sin(a) * np.cos(b)
                + w2 * np.sqrt(dif2) * np.sin(b) * np.cos(a))
    grid = np.linspace(0.01, 3, 300)
    i = next(j for j in range(299) if f(grid[j]) * f(grid[j + 1]) < 0)
    return brentq(f, grid[i], grid[i + 1], xtol=1e-14) ** 2


n_small = 10
h, s, D = small_mesh(n_small)
M, K = dense_pair(h, s, D)
M_quad, K_quad = quadrature_pair(h, s, D)
assert np.allclose(M, M_quad, atol=1e-12)
assert np.allclose(K, K_quad, atol=1e-9)
mass_min = eigh(M_quad, eigvals_only=True)[0]
stiff_eigs = eigh(K_quad, eigvals_only=True)
assert mass_min > 0
assert abs(stiff_eigs[0]) < 1e-9 * stiff_eigs[-1] and stiff_eigs[1] > 1e-3

rate_exact = exact_rate(s_ox, s_si)
rates = []
for n in (n_small, 2 * n_small):
    Mn, Kn = dense_pair(*small_mesh(n))
    rates.append(eigh(Kn, Mn, eigvals_only=True)[1])
order_ratio = (rates[0] - rate_exact) / (rates[1] - rate_exact)
assert 3.8 < order_ratio < 4.2

# Separate discretization with C itself, two values of C at the interface.
one = np.ones
M1, K1 = dense_pair(h[:n_small], one(n_small), D[:n_small])
M2, K2 = dense_pair(h[n_small:], one(2 * n_small), D[n_small:])
M_layers, K_layers = block_diag(M1, M2), block_diag(K1, K2)
continuous = np.zeros((3 * n_small + 2, 3 * n_small + 1))
for row in range(3 * n_small + 2):
    continuous[row, row if row <= n_small else row - 1] = 1
jumping = continuous.copy()
jumping[n_small, n_small] = 1 / m      # oxide-side C from silicon-side C
K_conc = continuous.T @ K_layers @ jumping
M_conc = continuous.T @ M_layers @ jumping
asymmetry = np.abs(K_conc - K_conc.T).max() / np.abs(K_conc).max()
assert asymmetry > 0.1
eig_conc = np.sort(eig(K_conc, M_conc)[0].real)
eig_u = eigh(K, M, eigvals_only=True)
assert np.allclose(eig_conc, eig_u, atol=1e-8 * eig_u[-1])
# Symmetry forced by jumping test functions: solves a different problem.
rate_forced = eigh(jumping.T @ K_layers @ jumping,
                   jumping.T @ M_layers @ jumping, eigvals_only=True)[1]
rate_square = exact_rate(s_ox**2, s_si**2)
assert abs(rate_forced / rate_square - 1) < 0.01
assert abs(rate_forced / rate_exact - 1) > 0.05

# Positivity threshold of the consistent mass matrix.
dt_limit = np.max(h**2 / (6 * D))
inv_above = np.linalg.inv(M + 1.01 * dt_limit * K)
inv_below = np.linalg.inv(M + 0.5 * dt_limit * K)
assert inv_above.min() > -1e-12 and inv_below.min() < -1e-6

# ---------- boron in silicon under oxide, rough typical values ----------
temp = constants.convert_temperature(1100.0, "Celsius", "Kelvin")
D_si_cm, D_ox_cm = 1.5e-13, 3e-17     # cm^2/s
D_si, D_ox = D_si_cm * 1e14, D_ox_cm * 1e14   # nm^2/s
C0, duration = 1e18, 3600.0
thick_ox, thick_si = 50.0, 2000.0
nm_to_cm = 1e-7


def anneal(h_ox, h_si, steps, exchange=None, lumped=True):
    """Backward Euler; exchange = interface conductance in nm/s or None."""
    n1, n2 = round(thick_ox / h_ox), round(thick_si / h_si)
    gap = [] if exchange is None else [0.0]
    link = [] if exchange is None else [exchange]
    size = np.r_[np.full(n1, h_ox), gap, np.full(n2, h_si)]
    cap = np.r_[np.full(n1, s_ox * h_ox), gap, np.full(n2, s_si * h_si)]
    cond = np.r_[np.full(n1, s_ox * D_ox / h_ox), link,
                 np.full(n2, s_si * D_si / h_si)]
    start = np.r_[np.zeros(n1), gap, np.full(n2, C0 * h_si)]
    md, mo, kd, ko = tridiagonals(cap, cond, lumped)
    load = np.zeros(len(cap) + 1)
    load[:-1] += start / 2
    load[1:] += start / 2
    times = duration * (np.arange(steps + 1) / steps) ** 2
    lowest, highest, energy = np.inf, -np.inf, []
    for dt in np.diff(times):
        band = np.zeros((2, len(md)))
        band[0, 1:] = mo + dt * ko
        band[1] = md + dt * kd
        u = solveh_banded(band, load)
        load = md * u
        load[:-1] += mo * u[1:]
        load[1:] += mo * u[:-1]
        lowest, highest = min(lowest, u.min()), max(highest, u.max())
        energy.append(u @ load)
    x = np.r_[0, np.cumsum(size)] - thick_ox
    dose_ox = np.sum(cap[:n1] * (u[:n1] + u[1:n1 + 1]) / 2)
    return dict(x=x, u=u, n1=n1, dose_ox=dose_ox, total=load.sum(),
                low=lowest, high=highest, energy=np.array(energy))


eff_si, eff_ox = s_si * np.sqrt(D_si), s_ox * np.sqrt(D_ox)
u_int = C0 * eff_si / (eff_si + eff_ox)
dose_exact = 2 * s_ox * u_int * np.sqrt(D_ox * duration / np.pi)


def exact_u(x):
    left = u_int * erfc(np.abs(x) / (2 * np.sqrt(D_ox * duration)))
    right = C0 - (C0 - u_int) * erfc(
        np.abs(x) / (2 * np.sqrt(D_si * duration)))
    return np.where(x < 0, left, right)


h_ox, h_si, steps = 0.1, 5.0, 400
main = anneal(h_ox, h_si, steps)
mesh2 = anneal(2 * h_ox, 2 * h_si, steps)
time2 = anneal(h_ox, h_si, steps // 2)
both2 = anneal(2 * h_ox, 2 * h_si, steps // 2)
err_main = main["dose_ox"] / dose_exact - 1
err_both = both2["dose_ox"] / dose_exact - 1
profile_err = np.abs(main["u"] - exact_u(main["x"])).max() / C0
dose_drift = main["total"] / (C0 * thick_si) - 1
assert abs(err_main) < 1e-3 and profile_err < 2e-3
assert abs(err_both) > 1.4 * abs(err_main)
assert abs(dose_drift) < 1e-10
assert np.all(np.diff(main["energy"]) < 0)
assert main["low"] > -1e-12 * C0 and main["high"] < C0 * (1 + 1e-10)
consistent = anneal(h_ox, h_si, steps, lumped=False)
assert consistent["low"] < -1e-3 * C0

# ---------- sizes of neglected effects ----------
flux_end = s_ox * u_int * np.sqrt(D_ox / (np.pi * duration))
exchange = flux_end / (0.01 * u_int)   # predicts a 1 % jump of u at the end
slow = anneal(h_ox, h_si, steps, exchange=exchange)
jump = (slow["u"][slow["n1"] + 1] - slow["u"][slow["n1"]]) / u_int
assert abs(jump / 0.01 - 1) < 0.05
slow_loss = slow["dose_ox"] / main["dose_ox"] - 1


def oxide_uptake(growth):
    """Dose per interface concentration (nm) while the oxide grows steadily."""
    n, speed = round(thick_ox / h_ox), growth / duration
    low = D_ox / h_ox**2 + speed / (2 * h_ox)
    upp = D_ox / h_ox**2 - speed / (2 * h_ox)
    c = np.zeros(n)
    for dt in np.diff(duration * (np.arange(steps + 1) / steps) ** 2):
        band = np.zeros((3, n))
        band[0, 1:] = -dt * upp
        band[1] = 1 + 2 * dt * D_ox / h_ox**2
        band[2, :-1] = -dt * low
        rhs = c.copy()
        rhs[0] += dt * low
        c = solve_banded((1, 1), band, rhs)
    return h_ox * (0.5 + c.sum())


growth = 1.0
uptake_still = oxide_uptake(0.0)
growth_gain = oxide_uptake(growth) - uptake_still
assert abs(growth_gain / (growth / 2) - 1) < 0.15   # small-growth estimate

act_energy, n_i = 3.5, 1e19            # eV and cm^-3, rough
k_eV = constants.k / constants.e
D_factor = np.exp(act_energy / k_eV * (1 / temp - 1 / (temp + 10)))
hole_ratio = C0 / (2 * n_i) + np.sqrt(1 + (C0 / (2 * n_i)) ** 2)
field = 1 + C0 / np.sqrt(C0**2 + 4 * n_i**2)
eff_si_high = eff_si * np.sqrt(hole_ratio * field)
dose_shift = (eff_si_high / (eff_si_high + eff_ox)) / (u_int / C0) - 1

# ---------- output ----------
print("SMALL TWO-LAYER TEST (dimensionless)")
print(f"layer lengths {len1}, {len2}; D {dif1}, {dif2}; "
      f"s {s_ox:.4f}, {s_si:.1f}")
print(f"elements: {3 * n_small}")
print(f"smallest eigenvalue of M: {mass_min:.4f}")
print(f"second eigenvalue of K (first is zero): {stiff_eigs[1]:.4f}")
print(f"slowest decay rate, exact: {rate_exact:.6f}")
print(f"slowest decay rate, elements, coarse: {rates[0]:.6f}")
print(f"slowest decay rate, elements, halved h: {rates[1]:.6f}")
print(f"error ratio on halving h: {order_ratio:.3f}")
print(f"relative asymmetry of stiffness with C as unknown: {asymmetry:.3f}")
print(f"decay rate with symmetry forced on C: {rate_forced:.6f}")
print(f"exact rate for weight s^2: {rate_square:.6f}")
print(f"step limit for positivity, consistent mass: {dt_limit:.5f}")
print(f"least inverse entry, step 1.01 x limit: {inv_above.min():.2e}")
print(f"least inverse entry, step 0.5 x limit: {inv_below.min():.2e}")
print("BORON, SILICON UNDER OXIDE (rough typical inputs)")
print(f"temperature: {temp:.2f} K; time: {duration:.0f} s; m = {m}")
print(f"D_si = {D_si_cm:.1e} cm2/s; D_ox = {D_ox_cm:.1e} cm2/s")
print(f"oxide {thick_ox:.0f} nm; silicon {thick_si:.0f} nm; "
      f"initial C_si {C0:.1e} cm^-3")
print(f"h_ox {h_ox} nm; h_si {h_si} nm; time steps {steps}")
print(f"sqrt(D t): oxide {np.sqrt(D_ox * duration):.3f} nm; "
      f"silicon {np.sqrt(D_si * duration):.1f} nm")
u_num = main["u"][main["n1"]]
print(f"interface u: elements {u_num:.4e}, formula {u_int:.4e} cm^-3")
print(f"interface C, silicon side: {s_si * u_num:.4e} cm^-3")
print(f"interface C, oxide side: {s_ox * u_num:.4e} cm^-3")
for place in (-10.0, -5.0, -2.0, 100.0, 300.0):
    sol = s_ox if place < 0 else s_si
    c_num = sol * np.interp(place, main["x"], main["u"])
    c_ref = sol * float(exact_u(np.array(place)))
    print(f"C at x = {place:.0f} nm: elements {c_num:.4e}, "
          f"formula {c_ref:.4e} cm^-3")
print(f"oxide dose: elements {main['dose_ox'] * nm_to_cm:.4e}, "
      f"formula {dose_exact * nm_to_cm:.4e} cm^-2")
print(f"oxide dose error: {100 * err_main:.3f} %; "
      f"with h and step doubled: {100 * err_both:.3f} %")
print(f"dose shift, h doubled: "
      f"{100 * (mesh2['dose_ox'] / main['dose_ox'] - 1):.3f} %")
print(f"dose shift, steps halved in number: "
      f"{100 * (time2['dose_ox'] / main['dose_ox'] - 1):.3f} %")
print(f"largest error of u at the end / initial u: {profile_err:.2e}")
print(f"relative drift of total dose: {dose_drift:.1e}")
print(f"first time step: {duration / steps**2:.4f} s")
print(f"positivity step limits: oxide {h_ox**2 / (6 * D_ox):.3f} s, "
      f"silicon {h_si**2 / (6 * D_si):.3f} s")
print(f"lowest u / initial u: lumped {main['low'] / C0:.1e}, "
      f"consistent {consistent['low'] / C0:.4f}")
print("NEGLECTED EFFECTS")
print(f"exchange conductance for 1 % jump of u: {exchange:.4f} nm/s")
print(f"jump of u found with it: {100 * jump:.3f} %; "
      f"oxide dose change {100 * slow_loss:.2f} %")
print(f"steady oxide growth of {growth:.0f} nm: oxide dose change "
      f"{100 * growth_gain / uptake_still:.1f} %")
print(f"10 K hotter, m fixed ({act_energy} eV, rough): D x {D_factor:.3f}, "
      f"oxide dose {100 * (np.sqrt(D_factor) - 1):.1f} %")
print(f"rough n_i {n_i:.0e} cm^-3: p/n_i {hole_ratio:.3f}, "
      f"field factor {field:.3f}")
print(f"oxide dose change from these two, m fixed: {100 * dose_shift:.2f} %")
print("all assertions hold")
```

Printed output:

```
SMALL TWO-LAYER TEST (dimensionless)
layer lengths 1.0, 2.0; D 1.0, 0.5; s 3.3333, 1.0
elements: 30
smallest eigenvalue of M: 0.0250
second eigenvalue of K (first is zero): 0.0602
slowest decay rate, exact: 0.424218
slowest decay rate, elements, coarse: 0.424476
slowest decay rate, elements, halved h: 0.424283
error ratio on halving h: 4.000
relative asymmetry of stiffness with C as unknown: 0.609
decay rate with symmetry forced on C: 0.347039
exact rate for weight s^2: 0.346851
step limit for positivity, consistent mass: 0.00333
least inverse entry, step 1.01 x limit: 4.90e-64
least inverse entry, step 0.5 x limit: -2.47e+00
BORON, SILICON UNDER OXIDE (rough typical inputs)
temperature: 1373.15 K; time: 3600 s; m = 0.3
D_si = 1.5e-13 cm2/s; D_ox = 3.0e-17 cm2/s
oxide 50 nm; silicon 2000 nm; initial C_si 1.0e+18 cm^-3
h_ox 0.1 nm; h_si 5.0 nm; time steps 400
sqrt(D t): oxide 3.286 nm; silicon 232.4 nm
interface u: elements 9.5498e+17, formula 9.5498e+17 cm^-3
interface C, silicon side: 9.5498e+17 cm^-3
interface C, oxide side: 3.1833e+18 cm^-3
C at x = -10 nm: elements 1.0043e+17, formula 1.0003e+17 cm^-3
C at x = -5 nm: elements 8.9652e+17, formula 8.9770e+17 cm^-3
C at x = -2 nm: elements 2.1219e+18, formula 2.1231e+18 cm^-3
C at x = 100 nm: elements 9.6576e+17, formula 9.6575e+17 cm^-3
C at x = 300 nm: elements 9.8375e+17, formula 9.8373e+17 cm^-3
oxide dose: elements 1.1800e+12, formula 1.1804e+12 cm^-2
oxide dose error: -0.036 %; with h and step doubled: -0.061 %
dose shift, h doubled: 0.017 %
dose shift, steps halved in number: -0.042 %
largest error of u at the end / initial u: 4.42e-04
relative drift of total dose: 9.3e-14
first time step: 0.0225 s
positivity step limits: oxide 0.556 s, silicon 0.278 s
lowest u / initial u: lumped 0.0e+00, consistent -0.2347
NEGLECTED EFFECTS
exchange conductance for 1 % jump of u: 0.1717 nm/s
jump of u found with it: 1.001 %; oxide dose change -1.49 %
steady oxide growth of 1 nm: oxide dose change 14.3 %
10 K hotter, m fixed (3.5 eV, rough): D x 1.238, oxide dose 11.3 %
rough n_i 1e+19 cm^-3: p/n_i 1.051, field factor 1.050
oxide dose change from these two, m fixed: 0.22 %
all assertions hold
```
